# How a Planar Surface Barrier Refracts and Filters Sputtered Recoils: a program that tests the result

```python
# RESULT UNDER TEST: a planar barrier of height U lets a recoil (energy E,
# angle theta to the outward normal) escape only if E*cos(theta)^2 > U.
# Outside: E1 = E - U and E1*cos(theta1)^2 = E*cos(theta)^2 - U.
# Internal flux C*cos(theta)/E^2 becomes C*E1*cos(theta1)/(E1+U)^3.
# mu, mu1: cosines inside and outside; Em: cutoff of internal energies.
# Energies in eV, lengths in nm unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import expit

# Rough typical inputs: copper target, argon ions
U = 3.5
ion_energy = 500.0
mass_ion, mass_target = 40.0, 63.5          # atomic mass units
barrier_length = 0.05                       # logistic length of the barrier
period, corrugation = 0.255, 0.01           # lateral period and amplitude
transfer = 4 * mass_ion * mass_target / (mass_ion + mass_target)**2
Em = transfer * ion_energy
r = Em / U
mass_kg = mass_target * const.atomic_mass


def trajectory(E, angle_deg, hump=0.0, height=0.0, x0=0.0):
    """Newton's equations; time unit chosen so that kinetic energy = v^2.
    Returns (escaped, final energy, final angle to normal in degrees)."""
    g = 2 * np.pi / period
    end = 20 * barrier_length

    def rhs(t, y):
        x, z, vx, vz = y
        u = (z - height * np.cos(g * x)) / barrier_length
        s = expit(u)
        slope = U * s * (1 - s) - 2 * hump * (u - 4) * np.exp(-(u - 4)**2)
        force_z = -slope / barrier_length
        force_x = -slope * height * g * np.sin(g * x) / barrier_length
        return [vx, vz, force_x / 2, force_z / 2]

    def outside(t, y):
        return y[1] - end

    def inside(t, y):
        return y[1] + end
    outside.terminal = inside.terminal = True
    outside.direction, inside.direction = 1, -1
    th = np.radians(angle_deg)
    v = np.sqrt(E)
    sol = solve_ivp(rhs, (0, 2000), [x0, -0.95 * end, v * np.sin(th),
                    v * np.cos(th)], method="DOP853", rtol=1e-9, atol=1e-11,
                    max_step=0.02, events=(outside, inside))
    assert sol.status == 1
    vx, vz = sol.y[2, -1], sol.y[3, -1]
    return (sol.y[1, -1] > 0, vx**2 + vz**2,
            np.degrees(np.arctan2(abs(vx), abs(vz))))


# Refraction law against trajectories
E_rec, angle_rec = 10.0, 30.0
normal_in = E_rec * np.cos(np.radians(angle_rec))**2
normal_out = normal_in - U
E_out = E_rec - U
angle_out = np.degrees(np.arccos(np.sqrt(normal_out / E_out)))
escaped, E_traj, angle_traj = trajectory(E_rec, angle_rec)
assert escaped and abs(E_traj - E_out) < 1e-5
assert abs(angle_traj - angle_out) < 1e-3
angle_back = 60.0
normal_back = E_rec * np.cos(np.radians(angle_back))**2
back = trajectory(E_rec, angle_back)
assert not back[0] and abs(back[1] - E_rec) < 1e-5

# Critical angle: bisection on trajectories
critical = np.degrees(np.arccos(np.sqrt(U / E_rec)))
low, high = 40.0, 70.0
for _ in range(13):
    mid = (low + high) / 2
    if trajectory(E_rec, mid)[0]:
        low = mid
    else:
        high = mid
critical_traj = (low + high) / 2
assert abs(critical_traj - critical) < 0.01

# A hump raises the threshold to its maximum but not the energy loss
hump = 1.0
u_grid = np.linspace(-10, 20, 30001)
V_max = np.max(U * expit(u_grid) + hump * np.exp(-(u_grid - 4)**2))
assert U < 4.0 < V_max < 5.0
assert not trajectory(4.0, 0.0, hump=hump)[0]
over = trajectory(5.0, 0.0, hump=hump)
assert over[0] and abs(over[1] - (5.0 - U)) < 1e-5

# Jacobian of the map from outside to inside variables
e1, m1, us = sp.symbols("e1 m1 us", positive=True)
e_in = e1 + us
m_in = sp.sqrt((e1 * m1**2 + us) / (e1 + us))
jac = sp.Matrix([e_in, m_in]).jacobian([e1, m1]).det()
assert sp.simplify(e_in * m_in * jac - e1 * m1) == 0

# Sampled internal flux pushed through the barrier, compared with the
# emitted distribution in energy-angle bins
rng = np.random.default_rng(7)
N = 1000000
E_s = 1 / (1 / Em + rng.random(N) * (1 / U - 1 / Em))
mu2_s = rng.random(N)
W_s = E_s * mu2_s - U
passed = W_s > 0
E1_s = E_s[passed] - U
W_s = W_s[passed]
edges_E = np.array([0, 1, 2, 4, 8, 20, 100.0])
edges_m = np.array([0, 0.25, 0.5, 0.75, 1.0])
counts = np.histogram2d(E1_s, W_s / E1_s, bins=[edges_E, edges_m])[0]
norm_in = 1 / U - 1 / Em
for i in range(len(edges_E) - 1):
    part = quad(lambda e: e / (e + U)**3, edges_E[i], edges_E[i + 1])[0]
    for j in range(len(edges_m) - 1):
        p = part * (edges_m[j + 1] - edges_m[j]) / norm_in
        assert abs(counts[i, j] - N * p) < 5 * np.sqrt(N * p * (1 - p))
fraction = (1 - 1 / r) / 2
fraction_mc = passed.mean()
assert abs(fraction_mc - fraction) < 5 * np.sqrt(0.25 / N)

x_med = (1 - 1 / r) / np.sqrt(2)
median = U * x_med / (1 - x_med)
median_mc = np.median(E1_s)
assert abs(median_mc / median - 1) < 0.015   # sampling noise about 0.3 %


def low_normal_fraction(eps):
    return (eps / (U + eps) - eps * U / Em**2) / (1 - 1 / r)**2


assert abs(np.mean(W_s < 1.0) - low_normal_fraction(1.0)) < 0.004


# Spectrum, yield and mean from quadrature over internal directions
def spectrum(E, q=2.0):
    return 2 * np.pi * E**(-q) * quad(lambda m: m, np.sqrt(U / E), 1)[0]


def peak_numeric(q):
    return minimize_scalar(lambda e: -spectrum(e + U, q), bounds=(0.01, 20),
                           method="bounded", options={"xatol": 1e-8}).x


peak = U / 2
peak_num = peak_numeric(2.0)
assert abs(peak_num - peak) < 1e-3


def mean_formula(cut):
    s = cut / U
    return (2 * U * (np.log(s) - 1.5 + 2 / s - 0.5 / s**2)
            / (1 - 1 / s)**2)


yield_num = quad(spectrum, U, Em, limit=200)[0]
yield_formula = np.pi / (2 * U) * (1 - 1 / r)**2
assert abs(yield_num / yield_formula - 1) < 1e-6
mean_num = quad(lambda E: (E - U) * spectrum(E), U, Em,
                limit=200)[0] / yield_num
mean = mean_formula(Em)
assert abs(mean_num / mean - 1) < 1e-6

# Softer internal energy exponent (no cutoff)
q_soft = 1.7
peak_soft = U / q_soft
assert abs(peak_numeric(q_soft) - peak_soft) < 1e-3
soft_num = (quad(lambda E: spectrum(E, q_soft), U, np.inf, limit=300)[0]
            / quad(lambda E: np.pi * E**(-q_soft), U, np.inf, limit=300)[0])
assert abs(soft_num - 1 / q_soft) < 1e-4

# Cascade depleted along the normal: angular factor 1 - b*mu (no cutoff)
b = 0.3


def emitted(e, m):
    mu = np.sqrt((e * m * m + U) / (e + U))
    return e * m * (1 - b * mu) / (e + U)**3


den = quad(lambda m: m * (1 - b * m), 0, 1)[0]
fraction_aniso = quad(lambda m: m**3 * (1 - b * m), 0, 1)[0] / den
# energy mapped to t = e/(e+U) on the unit interval for the outside integral
outside_sum = dblquad(lambda t, m: emitted(U * t / (1 - t), m)
                      * U / (1 - t)**2, 0, 1, 0, 1 - 1e-9)[0]
assert abs(outside_sum * U / den - fraction_aniso) < 1e-5
I60 = quad(lambda e: emitted(e, 0.5), 0, np.inf)[0]
I0 = quad(lambda e: emitted(e, 1.0), 0, np.inf)[0]
ratio60 = I60 / I0
assert ratio60 > 0.5

# Corrugated barrier: exit angle depends on the point of impact
runs = [trajectory(E_rec, angle_rec, height=corrugation, x0=x)
        for x in np.linspace(0, period, 12, endpoint=False)]
assert all(k[0] and abs(k[1] - E_out) < 1e-5 for k in runs)
angles = [k[2] for k in runs]
assert max(angles) - min(angles) > 0.1

# Quantum reflection at the smooth barrier, length unit barrier_length,
# normal exit energy equal to hbar^2/(2 m barrier_length^2)
e_quantum = (const.hbar**2 / (2 * mass_kg * (barrier_length * 1e-9)**2)
             / const.e)
U_scaled = U / e_quantum


def k_squared(z):
    return 1 + U_scaled * expit(-z)


z_out, z_in = 32.0, -10.0
wave = solve_ivp(lambda z, y: [y[1], -k_squared(z) * y[0]], (z_out, z_in),
                 np.array([1.0 + 0j, 1j]), method="DOP853",
                 rtol=1e-10, atol=1e-12)
assert wave.success
psi, dpsi = wave.y[:, -1]
k_in = np.sqrt(k_squared(z_in))
forward = (psi + dpsi / (1j * k_in)) / 2
backward = (psi - dpsi / (1j * k_in)) / 2
flux = k_in * (abs(forward)**2 - abs(backward)**2)
assert abs(flux - 1) < 1e-5
reflection = abs(backward / forward)**2
assert reflection < 1e-4
slow_fraction = low_normal_fraction(e_quantum)

# Thermal evaporation against ion arrival, per surface site
T, attempt, current = 400.0, 1e13, 1.0      # K, 1/s, mA/cm2
kT = const.k * T / const.e
evaporation = attempt * np.exp(-U / kT)
arrival = current * 1e-3 / const.e * (period * 1e-7)**2
assert evaporation < 1e-6 * arrival
speed = np.sqrt(2 * peak * const.e / mass_kg) / 1000
hartree = const.physical_constants["Hartree energy in eV"][0]

print(f"Surface binding energy U: {U:.2f} eV")
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Ion mass, target mass: {mass_ion:.1f}, {mass_target:.1f} u")
print(f"Maximum energy transfer factor: {transfer:.4f}")
print(f"Cutoff Em: {Em:.1f} eV;  r = Em/U: {r:.1f}")
print(f"Recoil inside: {E_rec:.1f} eV at {angle_rec:.1f} deg")
print(f"Its normal energy inside: {normal_in:.2f} eV")
print(f"Its normal energy outside: {normal_out:.2f} eV")
print(f"Its total energy outside: {E_out:.2f} eV")
print(f"Exit angle, formula: {angle_out:.3f} deg")
print(f"Exit angle, trajectory: {angle_traj:.3f} deg")
print(f"Normal energy at {angle_back:.0f} deg: {normal_back:.2f} eV (back)")
print(f"Critical angle at 10 eV, formula: {critical:.2f} deg")
print(f"Critical angle, trajectories: {critical_traj:.2f} deg")
print(f"Escaping flux fraction at 10 eV: {1 - U / E_rec:.3f}")
print(f"Hump test, barrier maximum: {V_max:.2f} eV")
print(f"Hump test, 5 eV recoil leaves with: {over[1]:.3f} eV")
print(f"Peak energy U/2: {peak:.3f} eV = {peak / hartree:.4f} hartree")
print(f"Peak energy, quadrature: {peak_num:.3f} eV")
print(f"Speed at peak energy: {speed:.2f} km/s")
print(f"Median energy, formula: {median:.2f} eV")
print(f"Median energy, sampled: {median_mc:.2f} eV")
print(f"Mean energy, formula: {mean:.2f} eV")
print(f"Mean energy, quadrature: {mean_num:.2f} eV")
print(f"Mean energy with half the cutoff: {mean_formula(Em / 2):.2f} eV")
print(f"Yield/C, formula: {yield_formula:.5f} 1/eV")
print(f"Yield/C, quadrature: {yield_num:.5f} 1/eV")
print(f"Passed fraction of flux above U, formula: {fraction:.4f}")
print(f"Passed fraction, sampled: {fraction_mc:.4f}")
print(f"Isotropic/planar barrier yield ratio: {1 / fraction:.3f}")
print(f"Softer exponent q: {q_soft:.1f};  peak: {peak_soft:.2f} eV")
print(f"Passed fraction for this q, no cutoff: {1 / q_soft:.3f}")
print(f"Anisotropy b: {b:.1f};  passed fraction: {fraction_aniso:.3f}")
print(f"Intensity 60 deg / 0 deg with b: {ratio60:.3f} (cosine: 0.5)")
print(f"Barrier logistic length: {barrier_length:.3f} nm")
print(f"Corrugation amplitude: {corrugation:.3f} nm")
print(f"Corrugation period: {period:.3f} nm")
print(f"Corrugated exit angles: {min(angles):.2f} to {max(angles):.2f} deg")
print(f"Quantum energy scale: {e_quantum * 1000:.3f} meV")
print(f"Reflection probability at that exit energy: {reflection:.1e}")
print(f"Emitted fraction with normal energy below that: {slow_fraction:.1e}")
print(f"Target temperature: {T:.0f} K;  kT: {kT:.4f} eV")
print(f"Attempt frequency: {attempt:.0e} 1/s")
print(f"Evaporation rate per site: {evaporation:.1e} 1/s")
print(f"Ion current density: {current:.1f} mA/cm2")
print(f"Ion arrival rate per site: {arrival:.2f} 1/s")
print("all tests passed")
```

Output:

```
Surface binding energy U: 3.50 eV
Ion energy: 500 eV
Ion mass, target mass: 40.0, 63.5 u
Maximum energy transfer factor: 0.9484
Cutoff Em: 474.2 eV;  r = Em/U: 135.5
Recoil inside: 10.0 eV at 30.0 deg
Its normal energy inside: 7.50 eV
Its normal energy outside: 4.00 eV
Its total energy outside: 6.50 eV
Exit angle, formula: 38.329 deg
Exit angle, trajectory: 38.329 deg
Normal energy at 60 deg: 2.50 eV (back)
Critical angle at 10 eV, formula: 53.73 deg
Critical angle, trajectories: 53.73 deg
Escaping flux fraction at 10 eV: 0.650
Hump test, barrier maximum: 4.44 eV
Hump test, 5 eV recoil leaves with: 1.500 eV
Peak energy U/2: 1.750 eV = 0.0643 hartree
Peak energy, quadrature: 1.750 eV
Speed at peak energy: 2.31 km/s
Median energy, formula: 8.24 eV
Median energy, sampled: 8.25 eV
Mean energy, formula: 24.32 eV
Mean energy, quadrature: 24.32 eV
Mean energy with half the cutoff: 19.80 eV
Yield/C, formula: 0.44220 1/eV
Yield/C, quadrature: 0.44220 1/eV
Passed fraction of flux above U, formula: 0.4963
Passed fraction, sampled: 0.4964
Isotropic/planar barrier yield ratio: 2.015
Softer exponent q: 1.7;  peak: 2.06 eV
Passed fraction for this q, no cutoff: 0.588
Anisotropy b: 0.3;  passed fraction: 0.475
Intensity 60 deg / 0 deg with b: 0.565 (cosine: 0.5)
Barrier logistic length: 0.050 nm
Corrugation amplitude: 0.010 nm
Corrugation period: 0.255 nm
Corrugated exit angles: 36.29 to 40.33 deg
Quantum energy scale: 0.132 meV
Reflection probability at that exit energy: 3.5e-06
Emitted fraction with normal energy below that: 3.8e-05
Target temperature: 400 K;  kT: 0.0345 eV
Attempt frequency: 1e+13 1/s
Evaporation rate per site: 8.0e-32 1/s
Ion current density: 1.0 mA/cm2
Ion arrival rate per site: 4.06 1/s
all tests passed
```
